**Bending threshold of a fixed-bond ionic dihalide**

The program tests the result that a linear MX₂ molecule, with a doubly charged polarisable cation and unpolarisable singly charged anions at fixed distance R, becomes unstable when the cation's polarisability volume α′ exceeds R³/8. It replaces the induced dipole by a core charge and a shell charge on a spring, sums the Coulomb energies explicitly and minimises over the shell position. It asserts that this construction reproduces the threshold, the quartic term at threshold, the bent angles and the barriers to linearity, and that the linear shape is lowest at the sampled tilts for three polarisabilities below threshold. The numerical threshold is α′/R³ = 0.12503, where the small excess over 1/8 is within the tolerance set for the finite tilt used. For R = 0.22 nm and α′ = 0.0016 nm³, rough values in the regime of barium difluoride, the model gives a bond angle of 140° and a barrier of 0.020 eV. Both change strongly with R this close to the threshold, so they illustrate the model and do not estimate the real molecule. A Hartree–Fock calculation of free Ba²⁺ gives α′ = 0.00157 nm³ and supplies the quadrupole polarisability. The output also shows a limit of the model: with the multipole series cut at the cation quadrupole, the linear shape becomes locally stable for these numbers, with or without anion polarisation. That sign depends on where the series is cut. The cation octupole, which the program leaves out, contributes about −3 eV/rad² with rigid anions, and including it makes the linear shape unstable again in both cases.

## Verification by program

```python
"""
Result under test: an ionic dihalide MX2 (cation +2e, two unpolarisable anions
-e at fixed distance R) is unstable against bending when the polarisability
volume alpha of the cation exceeds R^3/8. Beyond that, the bent minimum has
cos(beta) = (8a)^(-1/3), with a = alpha/R^3.
beta : tilt of each bond from the linear shape; bond angle = 180 deg - 2 beta
Reduced units: lengths in R, energies in e^2/(4 pi eps0 R).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from pyscf import gto, scf


# ---------- derived formulas (reduced units) ----------
def model_energy(beta, a):
    """Anion repulsion plus polarisation energy of the cation."""
    return 0.5 / np.cos(beta) - 2 * a * np.sin(beta) ** 2


def model_cosine(a):
    return min(1.0, (8 * a) ** (-1 / 3))


def model_barrier(a):
    c = model_cosine(a)
    return 0.5 * (1 - c) ** 2 * (1 + 2 * c) / (2 * c ** 3)


# ---------- independent road: core and shell charges on a spring ----------
SHELL = 1.0e4   # shell charge is -SHELL, core charge is 2 + SHELL


def shell_energy(beta, a):
    """Explicit Coulomb sum, minimised over the shell position."""
    s, c = np.sin(beta), np.cos(beta)

    def total(p):
        x = -p / SHELL                       # shell position on the bisector
        distance = np.sqrt(c * c + (s - x) ** 2)
        spring = 0.5 * (SHELL ** 2 / a) * x * x
        return spring + 2 * SHELL * (1 / distance - 1) + 0.5 / c
    return minimize_scalar(total, bounds=(-1.5, 1.5), method="bounded",
                           options={"xatol": 1e-10}).fun


small = 0.02
threshold = brentq(lambda a: shell_energy(small, a) - shell_energy(0.0, a),
                   0.05, 0.3)
assert abs(threshold - 1 / 8) < 1e-4         # finite tilt shifts it by 4e-5

tilt = 0.1
quartic = 2 * (shell_energy(tilt, 1 / 8) - shell_energy(0.0, 1 / 8)) / tilt ** 4
assert abs(quartic - 3 / 8) < 0.02 * 3 / 8   # next order and finite shell charge

for a in (0.03, 0.08, 0.12):                 # linear shape is the global minimum
    assert all(shell_energy(b, a) > shell_energy(0.0, a)
               for b in np.linspace(0.05, 1.4, 28))

for a in (0.14, 0.16, 0.2, 0.3):             # bent minimum and barrier
    best = minimize_scalar(lambda b: shell_energy(b, a), bounds=(0.0, 1.4),
                           method="bounded", options={"xatol": 1e-8})
    assert abs(np.cos(best.x) - model_cosine(a)) < 3e-4
    depth = shell_energy(0.0, a) - best.fun
    assert abs(depth - model_barrier(a)) < 1e-3 * model_barrier(a) + 1e-6

b_s, a_s = sp.symbols("beta a", positive=True)
series = sp.series(1 / sp.cos(b_s) - 4 * a_s * sp.sin(b_s) ** 2, b_s, 0, 6)
series = sp.expand(series.removeO())
assert sp.simplify(series.coeff(b_s, 2) - (sp.Rational(1, 2) - 4 * a_s)) == 0
assert sp.simplify(series.coeff(b_s, 4)
                   - (sp.Rational(5, 24) + 4 * a_s / 3)) == 0

# ---------- example inputs: rough values, barium difluoride regime ----------
R = 0.22                 # nm
alpha = 0.0016           # nm^3, cation
alpha_anion = 0.0010     # nm^3, fluoride, used only to size its neglect
mass_M, mass_X = 137.0, 19.0     # u
temperature = 1500.0     # K
repulsion_power = 9

nm = 1e-9
unit_eV = const.e / (4 * np.pi * const.epsilon_0 * R * nm)
bohr_nm = const.physical_constants["Bohr radius"][0] / nm
a = alpha / R ** 3
c_min = model_cosine(a)
beta_min = np.arccos(c_min)
angle = 180 - 2 * np.degrees(beta_min)
barrier = model_barrier(a) * unit_eV
field = 2 * np.sin(beta_min) * unit_eV / R           # V/nm
dipole = alpha * 2 * np.sin(beta_min) / R ** 2       # e nm
assert a > 1 / 8

# ---------- free Ba2+ ion: Hartree-Fock response ----------
basis = []
for l, count, lowest in ((0, 8, 0.06), (1, 8, 0.06), (2, 6, 0.06), (3, 5, 0.10)):
    basis += [[l, [lowest * 2.2 ** k, 1.0]] for k in range(count)]
ion = gto.M(atom="Ba 0 0 0", basis={"Ba": basis}, ecp={"Ba": "def2-tzvp"},
            charge=2, spin=0, verbose=0)
mf = scf.RHF(ion)
mf.conv_tol = 1e-11
core_h = mf.get_hcore()
energy_0 = mf.kernel()
assert mf.converged
density_0 = mf.make_rdm1()


def response(operator, strength):
    """Minus the second derivative of the energy with respect to strength."""
    energies = []
    for sign in (1, -1):
        h = core_h + sign * strength * operator
        mf.get_hcore = lambda *args, h=h: h
        energies.append(mf.kernel(density_0))
        assert mf.converged
    return -(sum(energies) - 2 * energy_0) / strength ** 2


z_op = ion.intor("int1e_r")[2]
rr = ion.intor("int1e_rr")
alpha_hf = response(z_op, 0.004) * bohr_nm ** 3
quad_hf = response(rr[8] - 0.5 * (rr[0] + rr[4]), 0.001) * bohr_nm ** 5
assert abs(alpha_hf / alpha - 1) < 0.2       # the rough input is in the regime


# ---------- extended model: anion dipoles and cation quadrupole ----------
def second_derivs(s):
    """Second derivatives of the potential of a unit charge at separation s."""
    d = np.linalg.norm(s)
    return (3 * np.outer(s, s) - d * d * np.eye(3)) / d ** 5


def third_derivs(s):
    """Change of second_derivs with s; last index is the direction of change."""
    d, one = np.linalg.norm(s), np.eye(3)
    mixed = (np.einsum("ik,j->ijk", one, s) + np.einsum("jk,i->ijk", one, s)
             + np.einsum("ij,k->ijk", one, s))
    return (3 * mixed - 15 * np.einsum("i,j,k->ijk", s, s, s) / d ** 2) / d ** 5


point, h = np.array([0.4, -0.3, 0.8]), 1e-5
for k in range(3):
    step = h * np.eye(3)[k]
    up, down = point + step, point - step
    slope = (up / np.linalg.norm(up) ** 3
             - down / np.linalg.norm(down) ** 3) / (2 * h)
    assert np.allclose(-slope, second_derivs(point)[:, k], atol=1e-6)
    slope = (second_derivs(up) - second_derivs(down)) / (2 * h)
    assert np.allclose(slope, third_derivs(point)[:, :, k], atol=1e-5)


def extended_energy(beta, a_M, a_X, a_Q):
    """Self-consistent dipoles on all ions, induced quadrupole on the cation."""
    s, c = np.sin(beta), np.cos(beta)
    sites = np.array([[0, 0, 0], [s, 0, c], [s, 0, -c]], float)
    charges = (2.0, -1.0, -1.0)
    hessian = np.diag(np.repeat([1 / a_M, 1 / a_X, 1 / a_X], 3))
    fields = np.zeros(9)
    for i in range(3):
        for j in range(3):
            if i != j:
                d = sites[i] - sites[j]
                fields[3*i:3*i+3] += charges[j] * d / np.linalg.norm(d) ** 3
                hessian[3*i:3*i+3, 3*j:3*j+3] -= second_derivs(d)
    gradient = -sum(second_derivs(sites[i]) for i in (1, 2)).reshape(9)
    coupling = np.zeros((9, 9))
    for i in (1, 2):
        coupling[:, 3*i:3*i+3] = third_derivs(sites[i]).reshape(9, 3)
    hessian -= a_Q / 6 * coupling.T @ coupling
    drive = fields + a_Q / 6 * coupling.T @ gradient
    return (-4 + 0.5 / c - a_Q / 12 * gradient @ gradient
            - 0.5 * drive @ np.linalg.solve(hessian, drive))


def curvature(a_M, a_X, a_Q, b=0.01):
    """Second derivative of the energy with respect to tilt, linear shape."""
    return 2 * (extended_energy(b, a_M, a_X, a_Q)
                - extended_energy(0.0, a_M, a_X, a_Q)) / b ** 2


none = 1e-9
a_X, a_Q = alpha_anion / R ** 3, quad_hf / R ** 5
k_model = curvature(a, none, 0.0)
k_anion = curvature(a, a_X, 0.0)
k_quad = curvature(a, none, a_Q)
k_both = curvature(a, a_X, a_Q)
assert abs(k_model - 0.5 * (1 - 8 * a)) < 1e-3
assert abs(k_quad - k_model - 12 * a_Q) < 2e-3 * 12 * a_Q
critical_anion = brentq(lambda x: curvature(x, a_X, 0.0), 1e-6, 0.6) * R ** 3
critical_both = brentq(lambda x: curvature(x, a_X, a_Q), 1e-6, 0.6) * R ** 3


# ---------- bond relaxation: repulsion balances the linear molecule at R ------
def relaxed_shape(a_M):
    def best_cos(r):
        return min(1.0, r / (2 * a_M ** (1 / 3)))

    def total(r):
        c = best_cos(r)
        return (-4 / r + 0.5 / (r * c) - 2 * a_M * (1 - c * c) / r ** 4
                + 3.5 / repulsion_power / r ** repulsion_power)
    r = minimize_scalar(total, bounds=(0.8, 1.2), method="bounded",
                        options={"xatol": 1e-10}).x
    return r, best_cos(r)


r_below, c_below = relaxed_shape(0.124)
assert abs(r_below - 1) < 1e-5 and c_below == 1.0
assert relaxed_shape(0.126)[1] < 1.0
r_relaxed, c_relaxed = relaxed_shape(a)
angle_relaxed = 2 * np.degrees(np.arcsin(c_relaxed))


# ---------- zero-point motion and thermal spread of the fixed-bond model ------
def positions(beta):
    s, c = np.sin(beta), np.cos(beta)
    xyz = R * np.array([[0, 0], [s, c], [s, -c]])
    return xyz - masses @ xyz / masses.sum()


masses = np.array([mass_M, mass_X, mass_X])
velocity = (positions(beta_min + 1e-5) - positions(beta_min - 1e-5)) / 2e-5
inertia = (masses * (velocity ** 2).sum(axis=1)).sum()          # u nm^2
d = 1e-3
bend_k = (model_energy(beta_min + d, a) + model_energy(beta_min - d, a)
          - 2 * model_energy(beta_min, a)) / d ** 2 * unit_eV   # eV/rad^2
hbar2 = const.hbar ** 2 / (const.atomic_mass * nm ** 2 * const.e)
zero_point = 0.5 * np.sqrt(hbar2 * bend_k / inertia)
kT = const.k * temperature / const.e


def weight(phi):
    change = model_energy((np.pi - phi) / 2, a) - model_energy(beta_min, a)
    return np.sin(phi) * np.exp(-change * unit_eV / kT)


norm = quad(weight, 0.05, np.pi)[0]
mean = quad(lambda p: p * weight(p), 0.05, np.pi)[0] / norm
spread = np.sqrt(quad(lambda p: (p - mean) ** 2 * weight(p), 0.05, np.pi)[0] / norm)

# ---------- output ----------
print("TESTS WITH CORE AND SHELL CHARGES")
print(f"threshold alpha/R^3 found numerically     {threshold:.5f}")
print(f"quartic coefficient at threshold          {quartic:.4f}")
print("EXAMPLE, ROUGH INPUTS (barium difluoride regime)")
print(f"bond length R                             {R:.3f} nm")
print(f"cation polarisability volume              {alpha:.5f} nm^3")
print(f"R^3                                       {R**3:.6f} nm^3")
print(f"threshold R^3/8                           {R**3/8:.6f} nm^3")
print(f"ratio a = alpha/R^3                       {a:.4f}")
print(f"critical bond length 2 alpha^(1/3)        {2*alpha**(1/3):.4f} nm")
print(f"energy scale e^2/(8 pi eps0 R)            {unit_eV/2:.4f} eV")
print(f"cos(beta) at the minimum                  {c_min:.4f}")
print(f"tilt beta at the minimum                  {np.degrees(beta_min):.2f} deg")
print(f"bond angle                                {angle:.1f} deg")
print(f"barrier to linearity                      {barrier:.4f} eV")
print(f"barrier / Boltzmann constant              {barrier*const.e/const.k:.0f} K")
print(f"field at the cation                       {field:.1f} V/nm")
print(f"induced dipole                            {dipole:.4f} e nm")
print("FREE Ba2+ ION, HARTREE-FOCK WITH CORE POTENTIAL")
print(f"dipole polarisability volume              {alpha_hf:.6f} nm^3")
print(f"quadrupole polarisability                 {quad_hf:.4e} nm^5")
print("CURVATURE OF THE ENERGY IN TILT, LINEAR SHAPE")
print(f"simple model                              {k_model*unit_eV:.3f} eV/rad^2")
print(f"with anion polarisation                   {k_anion*unit_eV:.3f} eV/rad^2")
print(f"with cation quadrupole                    {k_quad*unit_eV:.3f} eV/rad^2")
print(f"with both                                 {k_both*unit_eV:.3f} eV/rad^2")
print(f"anion polarisability volume used          {alpha_anion:.4f} nm^3")
print(f"threshold with anion polarisation         {critical_anion:.6f} nm^3")
print(f"threshold with both                       {critical_both:.6f} nm^3")
print("OTHER NEGLECTED EFFECTS, SIMPLE MODEL")
print(f"repulsion power for bond relaxation       {repulsion_power}")
print(f"relaxed bond length                       {r_relaxed*R:.4f} nm")
print(f"relaxed bond angle                        {angle_relaxed:.1f} deg")
print(f"masses of cation and anion                {mass_M:.0f}, {mass_X:.0f} u")
print(f"bend curvature at the bent minimum        {bend_k:.3f} eV/rad^2")
print(f"zero-point energy of the bend             {zero_point:.4f} eV")
print(f"temperature of use                        {temperature:.0f} K")
print(f"thermal energy kT                         {kT:.4f} eV")
print(f"thermal mean bond angle                   {np.degrees(mean):.1f} deg")
print(f"thermal spread of bond angle              {np.degrees(spread):.1f} deg")
print("finished without a failed check")
```

Printed output:

```
TESTS WITH CORE AND SHELL CHARGES
threshold alpha/R^3 found numerically     0.12503
quartic coefficient at threshold          0.3744
EXAMPLE, ROUGH INPUTS (barium difluoride regime)
bond length R                             0.220 nm
cation polarisability volume              0.00160 nm^3
R^3                                       0.010648 nm^3
threshold R^3/8                           0.001331 nm^3
ratio a = alpha/R^3                       0.1503
critical bond length 2 alpha^(1/3)        0.2339 nm
energy scale e^2/(8 pi eps0 R)            3.2726 eV
cos(beta) at the minimum                  0.9405
tilt beta at the minimum                  19.87 deg
bond angle                                140.3 deg
barrier to linearity                      0.0201 eV
barrier / Boltzmann constant              233 K
field at the cation                       20.2 V/nm
induced dipole                            0.0225 e nm
FREE Ba2+ ION, HARTREE-FOCK WITH CORE POTENTIAL
dipole polarisability volume              0.001570 nm^3
quadrupole polarisability                 1.8726e-05 nm^5
CURVATURE OF THE ENERGY IN TILT, LINEAR SHAPE
simple model                              -0.661 eV/rad^2
with anion polarisation                   -3.004 eV/rad^2
with cation quadrupole                    2.192 eV/rad^2
with both                                 3.525 eV/rad^2
anion polarisability volume used          0.0010 nm^3
threshold with anion polarisation         0.000904 nm^3
threshold with both                       0.002359 nm^3
OTHER NEGLECTED EFFECTS, SIMPLE MODEL
repulsion power for bond relaxation       9
relaxed bond length                       0.2191 nm
relaxed bond angle                        139.0 deg
masses of cation and anion                137, 19 u
bend curvature at the bent minimum        1.363 eV/rad^2
zero-point energy of the bend             0.0031 eV
temperature of use                        1500 K
thermal energy kT                         0.1293 eV
thermal mean bond angle                   132.3 deg
thermal spread of bond angle              18.8 deg
finished without a failed check
```
